**Spurious reflection of a uniformly shifted chain segment**

For a chain with hopping $-t$ whose $N$ device sites are shifted by $\delta$, the program tests the second-order reflection $R_2=[\delta\sin(Nk)/(2t\sin^2k)]^2$, where $k$ is the Bloch phase per site in the leads. It asserts that a Green-function calculation, backward integration of the lattice equation and the closed formula agree for several shifts and lengths. Numerical derivatives in $\delta$ confirm the first-order amplitude and the second- and third-order terms of the reflection, and a separate test confirms the fourth-order law at a node. Further assertions cover the period $\pi/k$, obtained from a Fourier transform over length, the factor $\cos^2k$ for softened ends, and the addition of channels in a three-leg strip. For $t=1.25$ eV, $\delta=10$ meV and $N=18$, the output gives a reflection of $4.56\times10^{-4}$ for the minority spin and $1.49\times10^{-5}$ for the majority spin. It also shows second order failing at $N=150$ for the minority spin. For $N=18$ and the positive shift $\delta=+10$ meV, the minority reflection averaged over the transverse channels of a simple cubic lattice is about 4%, far above the single-channel value.

## Program and output

```python
"""Spurious reflection from a uniform potential-alignment error in a perfect chain.

Claim: if N device sites of a chain (site energy e0, hopping -t) are shifted by
delta, then to second order in delta
    R2 = (delta / (2 t sin k))^2 * (sin(N k) / sin k)^2,   E = e0 - 2 t cos k,
with period pi/k in N.  k = Bloch phase per site in the leads, E = energy.
Energies are in eV, lengths in nm.  The exact closed form, its next orders,
softened ends and the addition of transverse channels are tested as well.
"""
import numpy as np
from scipy import constants as const


def bloch_phase(E, e0, t):
    return np.arccos((e0 - E) / (2 * t))


def amplitude_by_recursion(E, e0, t, shifts):
    """Reflection amplitude from the lattice Schroedinger equation alone."""
    k = bloch_phase(E, e0, t)
    n_sites = len(shifts)
    right = np.exp(1j * k * (n_sites + 1))
    here = np.exp(1j * k * n_sites)
    for shift in shifts[::-1]:
        left = (e0 + shift - E) * here / t - right
        right, here = here, left
    psi0, psi1 = here, right
    incoming = psi1 - psi0 * np.exp(-1j * k)
    reflected = psi0 * np.exp(1j * k) - psi1
    return reflected / incoming


def reflection_by_recursion(E, e0, t, shifts):
    return abs(amplitude_by_recursion(E, e0, t, shifts)) ** 2


def green_function_R_T(E, e0, t, delta, n_sites):
    k = bloch_phase(E, e0, t)
    H = np.diag(np.full(n_sites, e0 + delta, dtype=complex))
    H -= t * (np.eye(n_sites, k=1) + np.eye(n_sites, k=-1))
    H[0, 0] += -t * np.exp(1j * k)
    H[-1, -1] += -t * np.exp(1j * k)
    G = np.linalg.inv(E * np.eye(n_sites) - H)
    gamma = 2 * t * np.sin(k)
    return abs(1j * gamma * G[0, 0] - 1) ** 2, gamma**2 * abs(G[0, -1]) ** 2


def exact_reflection(cos_k, t, delta, n_sites):
    """Closed form; also valid when the wave is evanescent in the device."""
    cos_k = np.asarray(cos_k, dtype=float)
    q = np.arccos(cos_k + delta / (2 * t) + 0j)
    ratio = abs(np.sin(n_sites * q) / np.sin(q)) ** 2
    x = (delta / (2 * t)) ** 2 / (1 - cos_k**2) * ratio
    return x / (1 + x)


def second_order(k, t, delta, n_sites):
    return (delta * np.sin(n_sites * k) / (2 * t * np.sin(k) ** 2)) ** 2


def third_order_factor(k, t, delta, n_sites):
    slope = n_sites / np.tan(n_sites * k) - 1 / np.tan(k)
    return 1 - delta / (t * np.sin(k)) * slope


def surface_green(E, h, v, eta=1e-8):
    """Surface Green function of a half-infinite lead by decimation."""
    z = (E + 1j * eta) * np.eye(len(h))
    a, b = v.astype(complex), v.conj().T.astype(complex)
    surface, bulk = h.astype(complex), h.astype(complex)
    for _ in range(45):
        g = np.linalg.inv(z - bulk)
        agb, bga = a @ g @ b, b @ g @ a
        surface, bulk = surface + agb, bulk + agb + bga
        a, b = a @ g @ a, b @ g @ b
    return np.linalg.inv(z - surface)


def strip_transmission(E, h, t, delta, n_layers):
    """Total transmission of a strip whose device layers are all shifted."""
    m = len(h)
    sigma = t**2 * surface_green(E, h, -t * np.eye(m))
    gamma = 1j * (sigma - sigma.conj().T)
    H = np.kron(np.eye(n_layers), h + delta * np.eye(m)).astype(complex)
    hop = np.eye(n_layers, k=1) + np.eye(n_layers, k=-1)
    H -= t * np.kron(hop, np.eye(m))
    H[:m, :m] += sigma
    H[-m:, -m:] += sigma
    G = np.linalg.inv(E * np.eye(m * n_layers) - H)[:m, -m:]
    return np.trace(gamma @ G @ gamma @ G.conj().T).real


def transverse_average(cos_k0, t, delta, n_sites, mesh):
    """Mean exact reflection per open channel of a simple cubic lattice."""
    kmax = np.arccos(cos_k0)
    p = (np.arange(mesh) + 0.5) * kmax / mesh
    c = cos_k0 + 2 - np.cos(p)[:, None] - np.cos(p)[None, :]
    return exact_reflection(c[c < 1], t, delta, n_sites).mean()


# ---------------- example parameters (round model values) ----------------
t, delta, E = 1.25, 0.010, 0.0
centre = {"majority": 0.25, "minority": 2.25}
spacing, N, N_long = 0.143, 18, 150
temperature, spin_orbit, free_path = 300.0, 0.05, 5.0
splitting = centre["minority"] - centre["majority"]
k_of = {s: bloch_phase(E, e0, t) for s, e0 in centre.items()}

# ---------------- tests ----------------
for e0 in centre.values():
    cos_k = (e0 - E) / (2 * t)
    for n in (1, 2, 7, 18, 150):
        for d in (0.01, -0.01, 0.2, 0.6):
            R_gf, T_gf = green_function_R_T(E, e0, t, d, n)
            R_rec = reflection_by_recursion(E, e0, t, np.full(n, d))
            assert abs(R_gf + T_gf - 1) < 1e-9
            assert abs(R_gf - R_rec) < 1e-9
            assert abs(R_rec - exact_reflection(cos_k, t, d, n)) < 1e-9

measured_period = {}
for s, e0 in centre.items():
    k = k_of[s]
    d = 1e-4
    for n in (1, 4, 18):
        r_p = amplitude_by_recursion(E, e0, t, np.full(n, d))
        r_m = amplitude_by_recursion(E, e0, t, np.full(n, -d))
        born = np.exp(2j * k * np.arange(1, n + 1)).sum() / (2j * t * np.sin(k))
        assert abs((r_p - r_m) / (2 * d) - born) < 1e-4 * abs(born)
        even = (abs(r_p) ** 2 + abs(r_m) ** 2) / 2
        assert abs(even / second_order(k, t, d, n) - 1) < 1e-4
        odd = (abs(r_p) ** 2 - abs(r_m) ** 2) / 2 / second_order(k, t, d, n)
        predicted = third_order_factor(k, t, d, n) - 1
        assert abs(odd - predicted) < 2e-3 * abs(predicted) + 1e-9
    # softened ends: half the shift on the first and last of N + 1 sites
    soft = np.ones(N + 1)
    soft[0] = soft[-1] = 0.5
    d = 1e-5
    R_soft = np.mean([reflection_by_recursion(E, e0, t, x * soft) for x in (d, -d)])
    assert abs(R_soft / second_order(k, t, d, N) / np.cos(k) ** 2 - 1) < 1e-3
    # oscillation period read off from the computed reflection against length
    series = np.array([reflection_by_recursion(E, e0, t, np.full(n, 1e-6))
                       for n in range(1, 601)])
    spectrum = abs(np.fft.rfft(series - series.mean(), 16 * len(series)))
    measured_period[s] = 16 * len(series) / np.argmax(spectrum)
    assert abs(measured_period[s] * k / np.pi - 1) < 5e-3

# at a zero of the second-order result the reflection starts at fourth order
k_zero, n_zero, d = np.pi / 7, 7, 1e-3
R_zero = np.mean([reflection_by_recursion(-2 * t * np.cos(k_zero), 0.0, t,
                                          np.full(n_zero, x)) for x in (d, -d)])
fourth = n_zero**2 * d**4 / (16 * t**4 * np.sin(k_zero) ** 6)
assert abs(R_zero / fourth - 1) < 1e-2

# transverse channels add without mixing: three-leg strip, decimated leads
h_strip = 0.25 * np.eye(3) - 0.4 * (np.eye(3, k=1) + np.eye(3, k=-1))
T_strip = strip_transmission(E, h_strip, t, 0.3, 6)
modes = np.linalg.eigvalsh(h_strip)
T_modes = sum(1 - exact_reflection((e - E) / (2 * t), t, 0.3, 6) for e in modes)
assert abs(T_strip - T_modes) < 1e-5
assert 3 - T_strip > 1e-3

# ---------------- worked example ----------------
print(f"hopping t = {t} eV, shift delta = {delta*1e3:.0f} meV, E = {E} eV")
print(f"layer spacing = {spacing} nm, exchange splitting = {splitting} eV")
R_num, R_2nd = {}, {}
for s, e0 in centre.items():
    k = k_of[s]
    R_num[s] = green_function_R_T(E, e0, t, delta, N)[0]
    R_2nd[s] = second_order(k, t, delta, N)
    print(f"[{s}] band centre = {e0} eV, k = {k:.4f} rad/site")
    print(f"  energy above band bottom = {E - e0 + 2*t:.3f} eV")
    print(f"  period pi/k = {np.pi/k:.3f} sites = {np.pi/k*spacing:.3f} nm")
    print(f"  period from Fourier transform = {measured_period[s]:.3f} sites")
    print(f"  envelope of R2 = {(delta/(2*t*np.sin(k)**2))**2:.3e}")
    print(f"  shift allowed for R2 <= 1e-4: {2*t*np.sin(k)**2*10:.2f} meV")
    print(f"  length where first-order phase error = 1 rad: {2*t*np.sin(k)/delta:.0f} sites")
    print(f"  N={N}: R numerical = {R_num[s]:.3e}, R2 = {R_2nd[s]:.3e}")
    with_third = R_2nd[s] * third_order_factor(k, t, delta, N)
    print(f"  N={N}: R with third-order term = {with_third:.3e}")

print("minority spin: sites, length (nm), R numerical, R2")
e_min, k_min = centre["minority"], k_of["minority"]
for n in (1, 2, 3, 4, 5, 6, 7, 8, 10, 14, N_long):
    R_n = green_function_R_T(E, e_min, t, delta, n)[0]
    print(f"  {n:3d} {n*spacing:7.3f} {R_n:.3e} {second_order(k_min, t, delta, n):.3e}")

T_up, T_dn = 1 - R_num["majority"], 1 - R_num["minority"]
quantum = const.e**2 / const.h
print(f"device length N={N}: {N*spacing:.3f} nm")
print(f"minority conductance error = {quantum*R_num['minority']*1e9:.2f} nS "
      f"of {quantum*1e6:.3f} uS")
print(f"false spin polarization = {(T_up-T_dn)/(T_up+T_dn):.3e}")
print(f"  second-order estimate = {(R_2nd['minority']-R_2nd['majority'])/2:.3e}")

# ---------------- size of neglected effects ----------------
kT = const.k * temperature / const.e
print(f"neglected effects, N={N}; kT at {temperature:.0f} K = {kT*1e3:.2f} meV")
for s, e0 in centre.items():
    bottom, top = e0 - 2 * t, min(e0 + 2 * t, 0.8)
    low = max(bottom, -0.8)
    cells = 40000
    energies = low + (np.arange(cells) + 0.5) * (top - low) / cells
    weight = 1 / np.cosh((energies - E) / (2 * kT)) ** 2
    R_E = exact_reflection((e0 - energies) / (2 * t), t, delta, N)
    R_thermal = (weight * R_E).sum() / weight.sum()
    coarse = transverse_average((e0 - E) / (2 * t), t, delta, N, 600)
    fine = transverse_average((e0 - E) / (2 * t), t, delta, N, 1200)
    assert abs(fine - coarse) < 0.02 * fine
    print(f"  [{s}] thermal average of R = {R_thermal:.3e}")
    print(f"  [{s}] soft-end factor cos^2 k = {np.cos(k_of[s])**2:.3f}")
    print(f"  [{s}] mean R over transverse channels = {fine:.3e}")
    print(f"    change on mesh 600 -> 1200: {fine-coarse:.1e}")
print(f"  spin-orbit mixing ({spin_orbit} eV/splitting)^2 = "
      f"{(spin_orbit/splitting)**2:.2e}")
print(f"  length / mean free path (rough {free_path:.0f} nm) = "
      f"{N*spacing/free_path:.2f}")
print("PASS")
```

Running it gives:

```
hopping t = 1.25 eV, shift delta = 10 meV, E = 0.0 eV
layer spacing = 0.143 nm, exchange splitting = 2.0 eV
[majority] band centre = 0.25 eV, k = 1.4706 rad/site
  energy above band bottom = 2.250 eV
  period pi/k = 2.136 sites = 0.305 nm
  period from Fourier transform = 2.136 sites
  envelope of R2 = 1.632e-05
  shift allowed for R2 <= 1e-4: 24.75 meV
  length where first-order phase error = 1 rad: 249 sites
  N=18: R numerical = 1.487e-05, R2 = 1.546e-05
  N=18: R with third-order term = 1.494e-05
[minority] band centre = 2.25 eV, k = 0.4510 rad/site
  energy above band bottom = 0.250 eV
  period pi/k = 6.965 sites = 0.996 nm
  period from Fourier transform = 6.967 sites
  envelope of R2 = 4.432e-04
  shift allowed for R2 <= 1e-4: 4.75 meV
  length where first-order phase error = 1 rad: 109 sites
  N=18: R numerical = 4.561e-04, R2 = 4.129e-04
  N=18: R with third-order term = 4.655e-04
minority spin: sites, length (nm), R numerical, R2
    1   0.143 8.420e-05 8.421e-05
    2   0.286 2.752e-04 2.728e-04
    3   0.429 4.333e-04 4.225e-04
    4   0.572 4.430e-04 4.195e-04
    5   0.715 2.972e-04 2.661e-04
    6   0.858 1.024e-04 7.886e-05
    7   1.001 1.117e-06 1.078e-07
    8   1.144 6.740e-05 8.970e-05
   10   1.430 4.216e-04 4.254e-04
   14   2.002 4.458e-06 4.310e-07
  150  21.450 3.786e-05 4.379e-04
device length N=18: 2.574 nm
minority conductance error = 17.67 nS of 38.740 uS
false spin polarization = 2.207e-04
  second-order estimate = 1.987e-04
neglected effects, N=18; kT at 300 K = 25.85 meV
  [majority] thermal average of R = 1.353e-05
  [majority] soft-end factor cos^2 k = 0.010
  [majority] mean R over transverse channels = 5.131e-03
    change on mesh 600 -> 1200: -4.0e-05
  [minority] thermal average of R = 3.750e-04
  [minority] soft-end factor cos^2 k = 0.810
  [minority] mean R over transverse channels = 4.024e-02
    change on mesh 600 -> 1200: -1.9e-05
  spin-orbit mixing (0.05 eV/splitting)^2 = 6.25e-04
  length / mean free path (rough 5 nm) = 0.51
PASS
```
